The Rashba coefficient of conduction electrons from the Kane model

**1. What the effective-mass equation misses**

Near the bottom of the conduction band of a zinc-blende semiconductor, an electron in a slowly varying potential is often described by a kinetic term ħ²k²/2m* plus the potential energy V(r). This Hamiltonian contains no spin. However strong the electric field, it leaves two degenerate spin states at each k, and a spin injected into the crystal never precesses. A calculation of spin splitting or spin precession that starts here gives zero.

The missing term comes from the valence bands. At finite k the conduction state contains some valence character, the valence states feel spin-orbit coupling, and the field acts on the mixture. We shall find the term

H_R = e r σ·(k×F),

r = (P²/3) [1/Eg² − 1/(Eg+Δ)²].

Here F is the electric field, e > 0 the elementary charge, σ the vector of Pauli matrices, Eg the gap, Δ the spin-orbit splitting of the valence band and P the momentum parameter defined below. The Rashba coefficient per unit field is e r. Energies are in eV and lengths in Å, the natural scales of this model, so r is an area.

**2. The model**

The basis at k = 0 has one s-like conduction orbital S and three p-like valence orbitals X₁, X₂, X₃ (that is, X, Y, Z), each with two spin states: eight states in all. The zero of energy is the conduction edge. The k·p coupling is

⟨S|H|X_i⟩ = iP k_i, P real,

for either spin. P is ħ/m times the size of the momentum matrix element between S and X, so Pk is an energy.

Write t_i for the 2×6 matrix that picks out orbital X_i and leaves the spin alone. The block of H leading from valence to conduction states is then

T = iP Σ_i k_i t_i.

The valence block is

H_v = −Eg − Δ/3 + (Δ/3) L·σ,

where L is the orbital angular momentum with l = 1, in units of ħ. In the basis X_i its matrices are (L_m)_ij = −iε_mij. With J = L + σ/2,

J² = L² + L·σ + 3/4, so L·σ = j(j+1) − 2 − 3/4.

This gives L·σ = 1 for j = 3/2 and L·σ = −2 for j = 1/2. The valence levels therefore lie at −Eg (four states) and at −Eg − Δ/3 − 2Δ/3 = −(Eg+Δ) (two states, the split-off band).

Now add a potential energy that varies slowly on the scale of the lattice. It acts on the envelope functions, on which k = −i∇, and it does not mix bands. We call it V_c in the conduction band and V_v in the valence bands. For a plain electrostatic potential the two are equal, but keeping them apart will show which one matters.

Three things are left out: the free-electron kinetic term, which carries no spin; all bands beyond these eight; and the terms due to the missing inversion centre of the crystal, which produce the separate Dresselhaus splitting. There is no magnetic field, so the components of k commute.

**3. Partitioning to third order**

Let l label the two valence levels, with distances E_l = Eg and Eg+Δ from the conduction edge. Let Π_l project on level l, and put T_l = T Π_l. Since V_v is a scalar in the band indices, it commutes with Π_l. For an eigenstate of energy E with conduction part ψ_c and valence parts ψ_l,

(E − V_c) ψ_c = Σ_l T_l ψ_l,

(E + E_l − V_v) ψ_l = T_l† ψ_c.

We want states near the conduction edge, where E − V_v is small beside E_l. Solve the second equation and expand:

ψ_l = [1/E_l − (E − V_v)/E_l² + …] T_l† ψ_c.

Insert this in the first equation and move the terms with E to the left:

E (1 + N) ψ_c = [V_c + Σ_l T_l T_l†/E_l + Σ_l T_l V_v T_l†/E_l²] ψ_c,

N = Σ_l T_l T_l†/E_l².

This is not yet an ordinary eigenvalue equation, because N stands beside E. The same N appears in the norm. To leading order ψ_l = T_l†ψ_c/E_l, so the total probability is ⟨ψ_c|1+N|ψ_c⟩. Both defects are cured by the new two-component function φ = (1+N)^(1/2) ψ_c, which is normalized to one. Multiplying the equation from the left by (1+N)^(−1/2) ≈ 1 − N/2 gives Eφ = Hφ with

H = V_c + Σ_l T_l T_l†/E_l + H₃,

H₃ = Σ_l [T_l V_v T_l† − ½ (T_l T_l† V_c + V_c T_l T_l†)] / E_l².

Orders are counted by treating T and V each as first order, so H₃ contains two k·p couplings and one potential. The first omitted terms are of fourth order. The numerical check confirms this on random matrices: halving the perturbation reduces the difference from the exact block-diagonal Hamiltonian by a factor of 16.27, close to 2⁴ = 16.

**4. Where the spin enters**

The factors i and −i in T and T† multiply to one, so

T_l V_v T_l† = P² Σ_ij k_i V_v k_j G_ij(l), G_ij(l) = t_i Π_l t_j†.

The projectors follow from the two values of L·σ:

Π(3/2) = (2 + L·σ)/3, Π(1/2) = (1 − L·σ)/3.

The first equals 1 when L·σ = 1 and 0 when L·σ = −2; the second does the reverse. The matrices t_i take the i,j element in orbital space, so

t_i t_j† = δ_ij,

t_i (L·σ) t_j† = Σ_m (L_m)_ij σ_m = −i Σ_m ε_ijm σ_m,

where ε_mij = ε_ijm because a cyclic shift of the indices changes nothing. Hence

G_ij(3/2) = (2δ_ij − i Σ_m ε_ijm σ_m)/3,

G_ij(1/2) = (δ_ij + i Σ_m ε_ijm σ_m)/3.

The spin parts are equal and opposite. This is why the final result is a difference.

The second-order term shows why one must go further. It contains Σ_ij k_i k_j G_ij. The product k_i k_j is symmetric in i and j, while ε_ijm is antisymmetric, so the spin drops out and

H₂ = (P²k²/3) [2/Eg + 1/(Eg+Δ)].

This is the valence-band contribution to the effective mass. A spin term needs something between the two factors of k that does not commute with them, and the potential is the first such thing to appear.

**5. The third-order spin term**

The second part of H₃ contains T_l T_l†, in which the two k's again stand side by side. It has no spin part, for the reason just given. The spin part of H₃ comes from T_l V_v T_l† alone. For j = 3/2 it is

(P²/Eg²) (−i/3) Σ_ijm ε_ijm σ_m k_i V_v k_j.

Move V_v to the left with k_i V_v = V_v k_i − i(∂_iV_v):

Σ_ij ε_ijm k_i V_v k_j = Σ_ij ε_ijm V_v k_i k_j − i Σ_ij ε_ijm (∂_iV_v) k_j.

The first sum vanishes by symmetry. The second is −i(∇V_v×k)_m. The numerical factor is (−i/3)(−i) = −1/3, so the level j = 3/2 contributes

−(P²/3Eg²) σ·(∇V_v×k).

For j = 1/2 the factor is (+i/3)(−i) = +1/3, and Eg is replaced by Eg+Δ. The sum is

H_R = −r σ·(∇V_v×k) = r σ·(k×∇V_v),

r = (P²/3) [1/Eg² − 1/(Eg+Δ)²].

Reversing the cross product is allowed although k is an operator: the extra term would be −i∇×∇V_v, which is zero.

An electron of charge −e in a uniform field has V = eF·r (r here being the position vector), since the force is then −∇V = −eF. With ∇V_v = eF we obtain H_R = e r σ·(k×F), as stated at the start.

For F along z, k×F = F(k_y, −k_x, 0), and

H_R = α (σ_x k_y − σ_y k_x), α = e r F.

The square of the bracket is k_x² + k_y² − k_x k_y (σ_xσ_y + σ_yσ_x) = k_x² + k_y², because different Pauli matrices anticommute. The energies are ±αk, with k the in-plane wave number, and the splitting is 2αk.

The parts of H₃ with δ_ij carry no spin. For a common potential V they involve, for each direction i,

k_i V k_i − ½(k_i² V + V k_i²) = −½ [k_i,[k_i,V]] = ½ ∂_i²V,

since [k_i,V] = −i∂_iV and [k_i, −i∂_iV] = −∂_i²V. This is a small correction to the potential, and it vanishes in a uniform field.

**6. A spin-dependent displacement**

The same result can be read as a shift in position. Collect the two conduction states at wave vector k into a matrix u(k) with eight rows and two columns. To the order needed, section 3 gives the conduction rows 1 − N/2 and the valence rows T_l†/E_l. If the eight-component envelope is u(k)c(k), the position operator i∇_k acts on c as

i∇_k + A, A_j = i u† ∂u/∂k_j.

The valence rows contribute Σ_l (P²/E_l²) Σ_i k_i G_ij(l) to u†∂u/∂k_j. The conduction rows contribute −½ ∂N/∂k_j. Since N = Σ_l (P²/E_l²) Σ_ij k_i k_j G_ij(l) contains the δ_ij parts alone, this removes the δ_ij part of the valence contribution. The ε part remains. For j = 3/2 its factor is i(−i/3) = 1/3, for j = 1/2 it is −1/3, and

A_j = r Σ_im ε_ijm k_i σ_m, that is, A = r σ×k.

A moving conduction electron is displaced sideways, in a direction set by its spin, by a distance of order rk, measured from the centre of its S component. In a potential gradient the displacement costs the energy A·∇V = r (σ×k)·∇V = r σ·(k×∇V), which is H_R again. The program obtains A by differentiating numerical eigenvectors of the Kane Hamiltonian, without any partitioning, and finds agreement with r σ×k at small k for all three materials below.

**7. Limits**

Over a common denominator,

r = (P²/3) Δ(2Eg+Δ) / [Eg²(Eg+Δ)²].

Without spin-orbit splitting r is zero: the two valence levels merge and their contributions cancel. For Δ much smaller than Eg,

r ≈ 2P²Δ/(3Eg³).

For Δ much larger than Eg the split-off band drops out and r approaches P²/(3Eg²). The dependence on the gap thus changes from Eg⁻³ to Eg⁻² as Δ grows.

**8. Which field acts in a quantum well**

The gradient in H_R is that of the valence-band potential. The conduction-band potential V_c has dropped out of the spin term. In a bound state this distinction decides the answer.

Take a well along z with the one-band Hamiltonian H₀ = Bk_z² + V_c(z), B constant. In a bound eigenstate the mean of any commutator with H₀ vanishes, in particular

0 = ⟨[k_z,H₀]⟩ = −i⟨∂V_c/∂z⟩.

The mean force in the conduction band is zero, whatever the shape of the well. If the same potential acts in all bands, then ⟨∂V_v/∂z⟩ is zero as well, and the Rashba splitting vanishes to first order in H_R. The field F applied to a well therefore does not fix α by itself: eF is only one part of ∂V_v/∂z, and α equals e r F only if the confinement adds no mean gradient to the valence edge. What counts is

α = r ⟨∂V_v/∂z⟩,

which can differ from zero only when the valence edge does not follow the conduction edge, for instance where the composition, and with it the gap, changes. That condition is necessary but not sufficient: if V_v = cV_c with a constant c of either sign, the mean gradient is c⟨∂V_c/∂z⟩ = 0 and α vanishes again. If the two valence levels have different gradients, each of the two terms in r takes its own gradient, since they were derived separately.

Two model wells show both cases. In units with Eg = Δ = P = 1 we have r = (1/3)(1 − 1/4) = 0.25. The conduction potential is the asymmetric well

U(z) = −0.005 [1 + ½ tanh(z/40)] / cosh²(z/40).

In the first case the valence potential is 0.004 tanh(z/40), with slope 10⁻⁴ at the centre. Averaged over the ground state of the one-band problem, the slope is 8.205×10⁻⁵. For k_x = 0.01 the formula gives

2 × 0.25 × 8.205×10⁻⁵ × 0.01 = 4.10×10⁻⁷,

while diagonalization of the full eight-band well gives 4.14×10⁻⁷, about 1% more than the formula. The sign agrees too. Here H_R = −αk_xσ_y with α > 0, so the lower state should have its spin along +y, and the computed mean of σ_y, taken over its conduction components without renormalizing them, is 0.9994.

In the second case U acts in all bands. The local slope is not small, its mean absolute value being 6.9×10⁻⁵, but the mean slope vanishes to rounding error. The eight-band splitting is 7×10⁻⁶ of the value that the mean absolute slope would give. The first-order argument predicts zero; it does not say how small the remainder should be.

**9. GaAs, InAs and InSb**

The inputs are rough values of Eg, Δ and P, good to about two figures. They are not computed here.

GaAs: Eg = 1.5 eV, Δ = 0.34 eV, P = 10 eV Å.

InAs: Eg = 0.42 eV, Δ = 0.38 eV, P = 9.2 eV Å.

InSb: Eg = 0.24 eV, Δ = 0.81 eV, P = 9.6 eV Å.

The two inverse squares, in eV⁻², and the prefactor P²/3, in eV² Å², give

GaAs: r = 33.33 × (0.4444 − 0.2954) = 5.0 Å² (18 bohr²),

InAs: r = 28.21 × (5.669 − 1.563) = 116 Å² (414 bohr²),

InSb: r = 30.72 × (17.361 − 0.907) = 505 Å² (1805 bohr²).

The figures shown serve to follow the arithmetic; the inputs do not support them all. A gap larger by 1% lowers r by 2.7% in GaAs, 2.3% in InAs and 2.1% in InSb. These lie between the 3% and 2% expected from the two limits of section 7. An error in P enters doubled, because r contains P². Half a unit in the second figure of each input can therefore move r by about 20% in GaAs (3% in Eg, 5% in P) and by about 5% in InAs and InSb, so even the second figure of r is uncertain.

From GaAs to InSb r grows about a hundredfold. The factor 1/Eg² accounts for 17.361/0.4444 = 39 of this. The rest comes mainly from the cancellation between the two valence levels. In GaAs the split-off band removes 0.2954/0.4444 = 66% of the first term, in InSb 5%, so the surviving fractions differ by a factor 0.95/0.34 = 2.8. The prefactor is slightly smaller in InSb, by a factor 0.92. The product is 39 × 2.8 × 0.92 ≈ 100.

The small-Δ formula would give 6.7, 289 and 3600 Å². It is 35% too large for GaAs, relative to the full expression, and about seven times too large for InSb, where Δ exceeds the gap.

Now let the valence edge have the gradient produced by a field of 10⁶ V/m, which is 10⁻⁴ V/Å. Then α = e r F is

GaAs: 0.50 meV Å,

InAs: 12 meV Å,

InSb: 51 meV Å.

At k = 0.005 Å⁻¹ the splitting 2αk is 0.0050 meV in GaAs, 0.116 meV in InAs and 0.505 meV in InSb.

**10. How far the linear law reaches**

The expansion needs Pk to be small beside Eg. This can be checked by computing A from the Kane eigenvectors at the actual k, taken in the plane with k_z = 0, keeping the field to first order. As in section 6, the two eigenvectors are chosen so that their conduction rows form a positive multiple of the unit matrix. At k = 0.005 Å⁻¹ the splittings become 0.00495, 0.112 and 0.464 meV. Relative to the linear formula they are lower by less than 1% in GaAs, by 3% in InAs and by 8% in InSb. The square (Pk/Eg)² is 0.001, 0.012 and 0.04 in the same order, so the narrow gap that makes the coefficient large also limits the range of k in which it is constant.

The field must be weak as well. The valence amplitude T_l†ψ_c/E_l is of order kP/Eg, so P/Eg is the length scale of the mixing, and the potential drop across it, eFP/Eg, must be small beside Eg. In InSb at 10⁶ V/m this drop is 10⁻⁴ × 9.6/0.24 = 0.004 eV, or 1.7% of the gap. For a bound state this is not enough. Section 3 needs E − V_v small beside the gap wherever the state extends, so the drop of the valence edge across the whole width of the state must also be small, and so must the confinement energy, which is part of E. Over 100 Å the same field gives a drop of only 0.01 eV, or 4% of the InSb gap, but a state of that width has k_z of order π/100 Å⁻¹ = 0.03 Å⁻¹, so that Pk_z/Eg is about 1.3 in InSb and the expansion fails. The values of α in section 9 belong to the band edge and do not carry over to so narrow a well in a narrow-gap material.

Section 3 expands in (E − V_v)/E_l, not in gradients, so within the model a sharp step in V_v is covered if its height is small beside the gap: it contributes to ⟨∂V_v/∂z⟩ the step height times the probability density at the step. Band offsets at real interfaces need not be small beside the gap, and the eight-band equations must then be solved without the expansion. A step on the scale of the lattice also strains the assumption of section 2 that the potential does not mix bands. Remote bands and the Dresselhaus terms would change the numbers further, by amounts that this model cannot supply.

Computed results

```
Partition error ratio on halving: 16.27
Model well (dimensionless, Eg = Delta = P = 1):
  width 40, depth scale 0.005, kx 0.01
  valence slope at centre 1.0e-04
  r = 0.2500
  mean valence slope 8.2052e-05
  splitting, eight bands 4.1403e-07
  splitting, formula 4.1026e-07
  lower-state spin along y 0.9994
  common well: mean |slope| 6.8536e-05
  common well: mean slope/mean |slope| 8.8e-15
  common well: splitting/local scale 7.1e-06
Field 1.0e+06 V/m; k = 0.005 1/angstrom
GaAs: Eg 1.5 eV, Delta 0.34 eV, P 10.0 eV angstrom
  1/Eg^2 = 0.4444 eV^-2
  1/(Eg+Delta)^2 = 0.2954 eV^-2
  r = 4.97 angstrom^2 = 17.75 bohr^2
  small-Delta estimate of r: 6.72 angstrom^2
  change of r for 1% larger Eg: -2.68 %
  alpha = 0.497 meV angstrom
  splitting, formula: 0.00497 meV
  splitting, finite-k Kane: 0.00495 meV
InAs: Eg 0.42 eV, Delta 0.38 eV, P 9.2 eV angstrom
  1/Eg^2 = 5.6689 eV^-2
  1/(Eg+Delta)^2 = 1.5625 eV^-2
  r = 115.86 angstrom^2 = 413.73 bohr^2
  small-Delta estimate of r: 289.41 angstrom^2
  change of r for 1% larger Eg: -2.32 %
  alpha = 11.586 meV angstrom
  splitting, formula: 0.11586 meV
  splitting, finite-k Kane: 0.11216 meV
InSb: Eg 0.24 eV, Delta 0.81 eV, P 9.6 eV angstrom
  1/Eg^2 = 17.3611 eV^-2
  1/(Eg+Delta)^2 = 0.9070 eV^-2
  r = 505.47 angstrom^2 = 1805.06 bohr^2
  small-Delta estimate of r: 3600.00 angstrom^2
  change of r for 1% larger Eg: -2.05 %
  alpha = 50.547 meV angstrom
  splitting, formula: 0.50547 meV
  splitting, finite-k Kane: 0.46424 meV
```
